# Spin-Orbit Mixing of Δ1, Δ2 and Δ5 States in Tunnel Junctions: verification in Python

```python
"""
Result under test: in the C4v double group, Delta1 x spin = Delta6,
Delta5 x spin = Delta6 + Delta7, Delta2 x spin = Delta2' x spin = Delta7.
Spin-orbit coupling thus mixes Delta1 with Delta5 but not with Delta2, Delta2',
in a nonmagnet or for magnetization along z; in-plane magnetization spoils this.

Symbols: L, S = orbital (l=2) and spin matrices, hbar = 1; xi = spin-orbit
strength (eV); e, t = site energy and interlayer hopping of each symmetry (eV);
kappa = amplitude decay constant (1/nm); P, AP = parallel, antiparallel.
The transport model is a chain of layers at zero in-plane wave vector.
"""
import numpy as np
from scipy.linalg import expm, schur
from scipy.constants import k as k_boltzmann, e as e_charge


def angular_momentum(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2 + 0j, (raising - raising.T) / 2j,
            np.diag(m) + 0j)


L, S, J32 = angular_momentum(2), angular_momentum(0.5), angular_momentum(1.5)
I2, I5, I10 = np.eye(2), np.eye(5), np.eye(10)
LS = sum(np.kron(a, b) for a, b in zip(L, S))
jz = np.real(np.diag(np.kron(L[2], I2) + np.kron(I5, S[2])))
in6 = np.isclose(abs(jz), 0.5)      # Delta6 sector for magnetization along z

# Real d orbitals in the basis m = 2, 1, 0, -1, -2
r = 1 / np.sqrt(2)
z2 = np.array([0, 0, 1, 0, 0], complex)
x2y2 = np.array([r, 0, 0, 0, r], complex)
xy = np.array([-1j * r, 0, 0, 0, 1j * r])
xz = np.array([0, -r, 0, r, 0], complex)
yz = np.array([0, 1j * r, 0, 1j * r, 0])


def projector(*kets):
    return sum(np.outer(v, v.conj()) for v in kets)


orbital = {"D1": projector(z2), "D2": projector(x2y2),
           "D2'": projector(xy), "D5": projector(xz, yz)}
full = {name: np.kron(p, I2) for name, p in orbital.items()}

# ---------------- double group built from its generators ----------------


def generators(J):
    return expm(-0.5j * np.pi * J[2]), expm(-1j * np.pi * J[1])


gen_orb, gen_spin, gen_32 = generators(L), generators(S), generators(J32)
gen_vec = (np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]]), np.diag([1., -1, 1]))
words = [(a, b) for a in range(8) for b in range(2)]


def represent(gen):
    return [np.linalg.matrix_power(gen[0], a) @ np.linalg.matrix_power(gen[1], b)
            for a, b in words]


U_orb, U_spin, U_32, R_vec = map(represent, (gen_orb, gen_spin, gen_32, gen_vec))
U = [np.kron(a, b) for a, b in zip(U_orb, U_spin)]
axial = [np.linalg.det(R) * R for R in R_vec]
chi = {"D1": np.array([np.trace(orbital["D1"] @ u) for u in U_orb]),
       "D1'": np.array([A[2, 2] for A in axial], complex)}
for name in ("D2", "D2'", "D5"):
    chi[name] = np.array([np.trace(orbital[name] @ u) for u in U_orb])
chi["D6"] = np.array([np.trace(u) for u in U_spin])
chi["D7"] = np.array([u[0, 0] + u[3, 3] for u in U_32])
assert max(np.abs(u[1:3][:, [0, 3]]).max() for u in U_32) < 1e-12
table = np.array(list(chi.values()))
assert np.allclose(table.conj() @ table.T / 16, np.eye(7), atol=1e-11)
assert np.isclose(np.sum(np.abs(table[:, 0])**2), 16)

products = {}
for name in ("D1", "D1'", "D2", "D2'", "D5"):
    n = [np.vdot(chi[g], chi[name] * chi["D6"]).real / 16 for g in ("D6", "D7")]
    assert np.allclose(n, np.round(n), atol=1e-11)
    products[name] = tuple(int(round(v)) for v in n)
assert products == {"D1": (1, 0), "D1'": (1, 0), "D2": (0, 1),
                    "D2'": (0, 1), "D5": (1, 1)}

P6, P7 = [2 / 16 * sum(np.conj(c) * u for c, u in zip(chi[g], U))
          for g in ("D6", "D7")]
assert np.allclose(P6 + P7, I10)
assert np.linalg.norm(P6 @ LS @ P7) < 1e-11

# Arbitrary Hamiltonians, averaged over the group that each case retains
rng = np.random.default_rng(4)
X = rng.normal(size=(10, 10)) + 1j * rng.normal(size=(10, 10))
X = X + X.conj().T


def averaged_couplings(keep):
    chosen = [u for u, ok in zip(U, keep) if ok]
    H = sum(u @ X @ u.conj().T for u in chosen) / len(chosen)
    return [np.linalg.norm(full["D1"] @ H @ full[g]) for g in ("D5", "D2", "D2'")]


keep_z = [np.allclose(A[:, 2], [0, 0, 1]) for A in axial]
keep_x = [np.allclose(A[:, 0], [1, 0, 0]) for A in axial]
coupling_none = averaged_couplings([True] * 16)
coupling_z, coupling_x = averaged_couplings(keep_z), averaged_couplings(keep_x)
for c in (coupling_none, coupling_z):
    assert c[0] > 1e-3 and max(c[1:]) < 1e-11
assert min(coupling_x) > 1e-3

# ---------------- electrode and barrier models ----------------
e_lead = {"D1": 1.4, "D2": -0.8, "D2'": 0.0, "D5": 0.0}
t_lead = {"D1": -0.8, "D2": 0.2, "D2'": 0.55, "D5": 0.6}
e_bar = {"D1": 3.6, "D2": 6.0, "D2'": 5.0, "D5": -4.0}
t_bar = {"D1": -1.5, "D2": 0.9, "D2'": 1.0, "D5": 1.2}
splitting, xi, xi_barrier = 2.0, 0.06, 0.03
a_bar, a_lead, layers, temperature = 0.21, 0.143, 7, 300.0
Z, XAXIS = np.array([0., 0, 1]), np.array([1., 0, 0])


def diagonal(values):
    return sum(values[g] * full[g] for g in full)


def site(energies, strength, magnet):
    exchange = sum(n * np.kron(I5, s) for n, s in zip(magnet, S))
    return diagonal(energies) + strength * LS - splitting * exchange


T_LEAD, T_BAR = diagonal(t_lead), diagonal(t_bar)

# Spin-orbit matrix element and nonmagnetic Delta6 levels
ket_0up = np.kron(z2, [1, 0])
ket_1dn = np.kron(np.eye(5)[1], [0, 1])
element = abs(np.vdot(ket_1dn, LS @ ket_0up))
assert np.isclose(element, np.sqrt(6) / 2)
strong = 0.4
levels = np.linalg.eigvalsh(site(e_lead, strong, 0 * Z))
mean = (e_lead["D1"] + e_lead["D5"] - strong / 2) / 2
half = 0.5 * np.sqrt((e_lead["D1"] - e_lead["D5"] + strong / 2)**2 + 6 * strong**2)
for level in (mean - half, mean + half):
    assert np.sum(np.abs(levels - level) < 1e-10) == 2


def bloch_weight(strength, magnet, cosk, start, target="D1"):
    H = site(e_lead, strength, magnet) + 2 * cosk * T_LEAD
    vectors = np.linalg.eigh(H)[1]
    v = vectors[:, np.argmax(np.abs(start.conj() @ vectors))]
    return np.vdot(v, full[target] @ v).real


def band(name, cosk, spin):         # spin +1 majority, -1 minority
    return e_lead[name] + 2 * t_lead[name] * cosk - spin * splitting / 2


# Delta1 weight in Delta5 states at their Fermi crossings, magnetization along z
ket_m1up = np.kron(np.eye(5)[3], [1, 0])
weights = {}
for label, spin, start in (("minority", -1, ket_1dn), ("majority", 1, ket_m1up)):
    cosk = -(e_lead["D5"] - spin * splitting / 2) / (2 * t_lead["D5"])
    delta = band("D5", cosk, spin) - xi / 2 - band("D1", cosk, -spin)
    formula = 0.5 * (1 - abs(delta) / np.sqrt(delta**2 + 6 * xi**2))
    numeric = bloch_weight(xi, Z, cosk, start)
    assert np.isclose(numeric, formula, rtol=1e-7)
    weights[label] = (delta, numeric)

# Delta1 weight in the minority Delta2 state, in-plane magnetization
cos2 = -(e_lead["D2"] + splitting / 2) / (2 * t_lead["D2"])
start_x = np.kron(x2y2, np.array([1, -1]) * r)
E2 = band("D2", cos2, -1)


def in_plane_formula(strength):
    paths = 1 / (E2 - band("D5", cos2, -1)) - 1 / (E2 - band("D5", cos2, 1))
    return (np.sqrt(3) / 4 * strength**2 * paths / (E2 - band("D1", cos2, -1)))**2


weak = 0.001                        # small, since the formula is lowest order
assert np.isclose(bloch_weight(weak, XAXIS, cos2, start_x),
                  in_plane_formula(weak), rtol=0.03)
weight_x = bloch_weight(xi, XAXIS, cos2, start_x)
weight_z = bloch_weight(xi, Z, cos2, np.kron(x2y2, [0, 1]))
assert weight_z < 1e-20 < weight_x

# ---------------- tunnelling through the barrier ----------------
ETA = 1e-9                          # selects outgoing waves


def self_energy(H, energy):
    A = np.linalg.solve(T_LEAD, (energy + 1j * ETA) * I10 - H)
    M = np.block([[np.zeros((10, 10)), I10], [-I10, A]])
    _, Q, count = schur(M, output="complex", sort="iuc")
    assert count == 10
    return T_LEAD @ Q[10:, :10] @ np.linalg.inv(Q[:10, :10])


def transmission(N, strength, left, right, energy=0.0, strength_bar=0.0,
                 barrier=None):
    sL = self_energy(site(e_lead, strength, left), energy)
    sR = self_energy(site(e_lead, strength, right), energy)
    if barrier is None:
        barrier = (diagonal(e_bar) + strength_bar * LS, T_BAR)
    Hb, tb = barrier
    A = (energy + 1j * ETA) * I10 - Hb
    g = np.linalg.inv(A - sL - (sR if N == 1 else 0))
    G = g
    for n in range(2, N + 1):
        g = np.linalg.inv(A - tb @ g @ tb - (sR if n == N else 0))
        G = g @ tb @ G
    gL, gR = 1j * (sL - sL.conj().T), 1j * (sR - sR.conj().T)
    d = np.real(np.diag(gR @ G @ gL @ G.conj().T))
    return d.sum(), d[in6].sum(), d[~in6].sum()   # total, Delta6, Delta7


# A perfect chain must transmit one unit per open channel
open_channels = sum((2 if g == "D5" else 1)
                    for g in e_lead for s in (1, -1)
                    if abs(e_lead[g] - s * splitting / 2) < 2 * abs(t_lead[g]))
perfect = transmission(5, 0.0, Z, Z, barrier=(site(e_lead, 0, Z), T_LEAD))[0]
assert np.isclose(perfect, open_channels, atol=1e-5)

kappa = {g: np.arccosh(abs(e_bar[g]) / (2 * abs(t_bar[g]))) / a_bar for g in e_bar}


def decay(n1, n2, sector, strength, strength_bar=0.0):
    T1, T2 = [transmission(n, strength, Z, -Z, strength_bar=strength_bar)[sector]
              for n in (n1, n2)]
    return np.log(T1 / T2) / (2 * a_bar * (n2 - n1))


decay6_without = decay(6, 8, 1, 0.0)
decay6_with = decay(18, 20, 1, xi)
decay7_with = decay(12, 14, 2, xi)
decay7_both = decay(12, 14, 2, xi, xi_barrier)
assert np.isclose(decay6_without, kappa["D5"], rtol=0.01)
assert np.isclose(decay6_with, kappa["D1"], rtol=0.01)
assert np.isclose(decay7_with, kappa["D5"], rtol=0.01)
assert np.isclose(decay7_both, kappa["D5"], rtol=0.03)  # barrier levels shift

leak_ratio = (transmission(20, 0.02, Z, -Z)[1] / transmission(20, 0.01, Z, -Z)[1])
assert np.isclose(leak_ratio, 4, rtol=0.05)

# Crossover: spin-orbit coupling doubles the AP transmission of Delta6
thick = range(1, 15)
ratio = np.array([transmission(n, xi, Z, -Z)[1] / transmission(n, 0.0, Z, -Z)[1]
                  for n in thick])
i = int(np.argmax(ratio >= 2))
assert i > 0
N_cross = thick[i - 1] + np.log(2 / ratio[i - 1]) / np.log(ratio[i] / ratio[i - 1])
N_law = 14 - np.log(ratio[-1]) / (2 * a_bar * (kappa["D5"] - kappa["D1"]))
assert abs(N_cross - N_law) < 0.5   # interference and level shifts left out of law

TP0, TA0 = [transmission(layers, 0.0, Z, m)[0] for m in (Z, -Z)]
TP = transmission(layers, xi, Z, Z)[0]
TA, TA6, TA7 = transmission(layers, xi, Z, -Z)

# ---------------- sizes of neglected effects ----------------
TA_bar = transmission(layers, xi, Z, -Z, strength_bar=xi_barrier)[0]
TA_x = transmission(layers, xi, XAXIS, -XAXIS)[0]
kT = k_boltzmann * temperature / e_charge
TA_hot = [transmission(layers, xi, Z, -Z, energy=s * kT)[0] for s in (-1, 1)]
thickness = layers * a_bar
k_window = np.sqrt(kappa["D1"] / thickness)
slope = 2 * np.sqrt(abs(t_lead["D1"] * t_lead["D5"])) * a_lead
k_equal = element * xi / slope

print("Characters for E, C4, C2, mirror v, mirror d, E-bar, C4-bar (no unit)")
columns = [words.index(w) for w in
           ((0, 0), (1, 0), (2, 0), (0, 1), (1, 1), (4, 0), (5, 0))]
for name, c in chi.items():
    print(f"  {name:4s}" + "".join(f"{v + 0.0:8.3f}" for v in
                                  np.round(c[columns].real, 9)))
for name, n in products.items():
    print(f"{name} x spin: D6 {n[0]} times, D7 {n[1]} times")
for label, c in (("no magnetization", coupling_none), ("M along z", coupling_z),
                 ("M along x", coupling_x)):
    print(f"Random H, {label}: D1-D5, D1-D2, D1-D2' norms "
          + ", ".join(f"{v:.3f}" for v in c))
print(f"D1-D5 element of L.S: {element:.4f}; times xi: {element * xi:.4f} eV")
print(f"Exchange splitting {splitting:.1f} eV, xi {xi:.2f} eV")
for g in e_lead:
    print(f"{g}: electrode e {e_lead[g]:.2f}, t {t_lead[g]:.2f} eV; "
          f"barrier e {e_bar[g]:.2f}, t {t_bar[g]:.2f} eV; "
          f"kappa {kappa[g]:.3f} 1/nm")
for label, (delta, w) in weights.items():
    print(f"D5 {label} at Fermi level: delta {delta:.3f} eV, D1 weight {w:.3e}")
print(f"D1 weight in minority D2, M along x: {weight_x:.3e}")
print(f"  lowest-order formula for the same weight: {in_plane_formula(xi):.3e}")
print(f"Open channels of perfect chain: {open_channels}, computed {perfect:.5f}")
print(f"AP decay, D6, no spin-orbit: {decay6_without:.3f} 1/nm")
print(f"AP decay, D6, with spin-orbit, thick: {decay6_with:.3f} 1/nm")
print(f"AP decay, D7, with spin-orbit: {decay7_with:.3f} 1/nm")
print(f"AP decay, D7, spin-orbit also in barrier: {decay7_both:.3f} 1/nm")
print(f"Leak ratio on doubling xi: {leak_ratio:.3f}")
print(f"Barrier: {layers} layers of {a_bar:.2f} nm = {thickness:.2f} nm")
print(f"No spin-orbit: T_P {TP0:.3e}, T_AP {TA0:.3e}, P/AP {TP0 / TA0:.1f}")
print(f"With spin-orbit: T_P {TP:.3e}, T_AP {TA:.3e}, P/AP {TP / TA:.1f}")
print(f"T_AP by sector: D6 {TA6:.3e}, D7 {TA7:.3e}")
print(f"Crossover: {N_cross:.2f} layers = {N_cross * a_bar:.3f} nm")
print(f"Crossover from two exponentials: {N_law:.2f} layers")
print(f"T_AP factor, barrier xi {xi_barrier:.2f} eV: {TA_bar / TA:.3f}")
print(f"T_AP factor, M along x instead of z: {TA_x / TA:.3f}")
print(f"kT at {temperature:.0f} K: {kT:.4f} eV; T_AP factors at -kT, +kT: "
      f"{TA_hot[0] / TA:.3f}, {TA_hot[1] / TA:.3f}")
print(f"In-plane k window (1/e of T): {k_window:.2f} 1/nm")
print(f"Rough k-mixing at window edge: {slope * k_window:.2f} eV")
print(f"Rough k where k-mixing equals spin-orbit: {k_equal:.2f} 1/nm")
print("success")
```

It prints:

```
Characters for E, C4, C2, mirror v, mirror d, E-bar, C4-bar (no unit)
  D1     1.000   1.000   1.000   1.000   1.000   1.000   1.000
  D1'    1.000   1.000   1.000  -1.000  -1.000   1.000   1.000
  D2     1.000  -1.000   1.000   1.000  -1.000   1.000  -1.000
  D2'    1.000  -1.000   1.000  -1.000   1.000   1.000  -1.000
  D5     2.000   0.000  -2.000   0.000   0.000   2.000   0.000
  D6     2.000   1.414   0.000   0.000   0.000  -2.000  -1.414
  D7     2.000  -1.414   0.000   0.000   0.000  -2.000   1.414
D1 x spin: D6 1 times, D7 0 times
D1' x spin: D6 1 times, D7 0 times
D2 x spin: D6 0 times, D7 1 times
D2' x spin: D6 0 times, D7 1 times
D5 x spin: D6 1 times, D7 1 times
Random H, no magnetization: D1-D5, D1-D2, D1-D2' norms 1.194, 0.000, 0.000
Random H, M along z: D1-D5, D1-D2, D1-D2' norms 1.296, 0.000, 0.000
Random H, M along x: D1-D5, D1-D2, D1-D2' norms 4.036, 1.829, 2.541
D1-D5 element of L.S: 1.2247; times xi: 0.0735 eV
Exchange splitting 2.0 eV, xi 0.06 eV
D1: electrode e 1.40, t -0.80 eV; barrier e 3.60, t -1.50 eV; kappa 2.964 1/nm
D2: electrode e -0.80, t 0.20 eV; barrier e 6.00, t 0.90 eV; kappa 8.923 1/nm
D2': electrode e 0.00, t 0.55 eV; barrier e 5.00, t 1.00 eV; kappa 7.461 1/nm
D5: electrode e 0.00, t 0.60 eV; barrier e -4.00, t 1.20 eV; kappa 5.231 1/nm
D5 minority at Fermi level: delta -1.763 eV, D1 weight 1.728e-03
D5 majority at Fermi level: delta -1.097 eV, D1 weight 4.430e-03
D1 weight in minority D2, M along x: 2.128e-06
  lowest-order formula for the same weight: 2.317e-06
Open channels of perfect chain: 8, computed 8.00000
AP decay, D6, no spin-orbit: 5.231 1/nm
AP decay, D6, with spin-orbit, thick: 2.963 1/nm
AP decay, D7, with spin-orbit: 5.231 1/nm
AP decay, D7, spin-orbit also in barrier: 5.209 1/nm
Leak ratio on doubling xi: 4.014
Barrier: 7 layers of 0.21 nm = 1.47 nm
No spin-orbit: T_P 1.011e-04, T_AP 2.063e-07, P/AP 490.1
With spin-orbit: T_P 1.017e-04, T_AP 1.161e-06, P/AP 87.6
T_AP by sector: D6 1.062e-06, D7 9.903e-08
Crossover: 4.76 layers = 1.000 nm
Crossover from two exponentials: 4.58 layers
T_AP factor, barrier xi 0.03 eV: 1.627
T_AP factor, M along x instead of z: 0.629
kT at 300 K: 0.0259 eV; T_AP factors at -kT, +kT: 0.848, 1.189
In-plane k window (1/e of T): 1.42 1/nm
Rough k-mixing at window edge: 0.28 eV
Rough k where k-mixing equals spin-orbit: 0.37 1/nm
success
```
